**One oxidation run, two enhancement laws, and the tests that separate them**

The program compares the growth laws $dx/dt=B/(A+2x)+g(s)$ and $dx/dt=B/(A+2x)+E(x)$, where $x$ is oxide thickness, $s$ is a clock, and $A$ and $B$ are the linear-parabolic constants. It asserts that a decreasing time enhancement $g$ has a decreasing thickness twin $E$ with the same uninterrupted run, and checks the converse on the fitted law. A thickness exponential fitted to a time-law run misses it by 0.06 nm root-mean-square, and a 5% chi-square test rejects it in about 9% of noisy runs. After a restart the twin predicts 18.9 nm, while the time law gives 22.0 nm with a reset clock, 18.9 nm with an oxidation-time clock and 17.4 nm with a clock that runs through the pause. Etching back to 3 nm separates the oxidation-time clock from the twin by 2.4 nm. The program asserts that the integrated differences lie within the derived bounds. It also asserts that the two restart signals and the oxidation-time etch-back signal exceed a rough error sum of 0.90 nm, which is evaluated for the restart without etching.

## Verification by program

```python
"""
RESULT UNDER TEST
One uninterrupted oxidation run cannot distinguish an enhancement that decays
with oxide thickness from one that decays with time. Restart distinguishes them
if the clock is reset or runs through the pause; if the clock counts oxidation
time only, restart does not, but etching the oxide back does.

SYMBOLS (nm, min)
x oxide thickness; base rate h(x) = B/(A + 2x)
time law:      dx/dt = h(x) + g(s),  g(s) = g0 exp(-s/tau),  s = clock
thickness law: dx/dt = h(x) + E(x);  simple form E = C exp(-x/L)
X(t) uninterrupted run of the time law; "twin" = thickness law with the same run
"""
import math
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp, quad
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq, least_squares
from scipy.stats import chi2, ncx2

A, B = 150.0, 45.0
x_initial = 1.5
g0, tau = 0.4, 15.0
first_leg, second_leg, pause = 15.0, 30.0, 30.0
run_time = first_leg + second_leg
x_etched = 3.0
scatter = 0.2


def base_rate(x):
    return B / (A + 2.0 * x)


def g(s):
    return g0 * np.exp(-s / tau)


def integrate(rate, x_start, duration, times=None):
    """Accurate growth curve for dx/dt = rate(t, x)."""
    return solve_ivp(rate, (0.0, duration), [x_start], method="DOP853",
                     rtol=1e-10, atol=1e-12, t_eval=times)


def time_leg(x_start, clock, duration, factor=1.0):
    """Final thickness under the time law, starting at a given clock value."""
    sol = integrate(lambda t, x: factor * (base_rate(x) + g(clock + t)),
                    x_start, duration)
    return sol.y[0, -1]


# Uninterrupted run and its exact thickness-law twin
grid = np.linspace(0.0, 50.0, 501)
run = integrate(lambda t, x: base_rate(x) + g(t), x_initial, 50.0, grid).y[0]
X = CubicSpline(grid, run)
assert np.all(np.diff(run) > 0)
E_twin = CubicSpline(run, g(grid))
assert np.all(np.diff(E_twin(run)) < 0)


def twin_leg(x_start, duration):
    sol = integrate(lambda t, x: base_rate(x) + E_twin(x), x_start, duration)
    return sol.y[0, -1]


read_times = np.arange(3.0, 45.1, 3.0)
twin_run = integrate(lambda t, x: base_rate(x) + E_twin(x),
                     x_initial, run_time, read_times).y[0]
twin_error = np.max(np.abs(twin_run - X(read_times)))
assert twin_error < 1e-5

# Local decay length of the twin: derivative of the curve against tau*dX/dt
for t in (2.0, 15.0, 40.0):
    step = 0.01
    slope = (math.log(E_twin(X(t) + step)) - math.log(E_twin(X(t) - step)))
    numeric_length = -2.0 * step / slope
    formula_length = tau * (base_rate(X(t)) + g(t))
    assert abs(numeric_length / formula_length - 1.0) < 1e-3
length_start = tau * (base_rate(x_initial) + g(0.0))
length_end = tau * (base_rate(X(run_time)) + g(run_time))


# Fast fixed-step integrator used for fitting
def readings(enhancement):
    x, t, dt, out = x_initial, 0.0, 1.5, []

    def rate(t_now, x_now):
        return B / (A + 2.0 * x_now) + enhancement(t_now, x_now)

    for i in range(2 * len(read_times)):
        k1 = rate(t, x)
        k2 = rate(t + dt / 2, x + dt * k1 / 2)
        k3 = rate(t + dt / 2, x + dt * k2 / 2)
        k4 = rate(t + dt, x + dt * k3)
        x += dt * (k1 + 2 * k2 + 2 * k3 + k4) / 6
        t += dt
        if i % 2 == 1:
            out.append(x)
    return np.array(out)


def thickness_model(p):
    amplitude, length = np.exp(p)
    return readings(lambda t, x: amplitude * math.exp(-x / length))


def time_model(p):
    amplitude, decay = np.exp(p)
    return readings(lambda t, x: amplitude * math.exp(-t / decay))


def fit(model, data, guess):
    return least_squares(lambda p: (model(p) - data) / scatter, guess,
                         method="lm")


true_p = np.log([g0, tau])
clean = X(read_times)
assert np.max(np.abs(time_model(true_p) - clean)) < 1e-3
best = fit(thickness_model, clean, np.log([0.5, 7.0]))
C_fit, L_fit = np.exp(best.x)
misfit = thickness_model(best.x) - clean
max_misfit = np.max(np.abs(misfit))
rms_misfit = np.sqrt(np.mean(misfit**2))
assert max_misfit < scatter
assert length_end < L_fit < length_start

# Converse: the fitted thickness law has its own decaying time-law twin
fit_path = integrate(lambda t, x: base_rate(x) + C_fit * np.exp(-x / L_fit),
                     x_initial, 50.0, grid).y[0]
g_twin = CubicSpline(grid, C_fit * np.exp(-fit_path / L_fit))
assert np.all(np.diff(g_twin(grid)) < 0)
back = integrate(lambda t, x: base_rate(x) + g_twin(t), x_initial, 50.0, grid)
assert np.max(np.abs(back.y[0] - fit_path)) < 1e-5

# Can a goodness-of-fit test reject the wrong law? Formula against refits
freedom = len(read_times) - 2
threshold = chi2.ppf(0.95, freedom)
noncentrality = np.sum((misfit / scatter) ** 2)
power = ncx2.sf(threshold, freedom, noncentrality)
rng = np.random.default_rng(7)
trials, rejected, wrong_better = 300, 0, 0
for _ in range(trials):
    noisy = clean + scatter * rng.standard_normal(len(clean))
    chi_wrong = 2.0 * fit(thickness_model, noisy, best.x).cost
    chi_true = 2.0 * fit(time_model, noisy, true_p).cost
    rejected += chi_wrong > threshold
    wrong_better += chi_wrong < chi_true
reject_share = rejected / trials
wrong_share = wrong_better / trials
assert abs(reject_share - power) < 4 * math.sqrt(power * (1 - power) / trials)
assert power < 0.3 and wrong_share > 0.05

# Interruption and restart
x1 = float(X(first_leg))
x_end = float(X(run_time))
restart_twin = twin_leg(x1, second_leg)
restart_reset = time_leg(x1, 0.0, second_leg)
restart_frozen = time_leg(x1, first_leg, second_leg)
restart_running = time_leg(x1, first_leg + pause, second_leg)
restart_fitted = integrate(
    lambda t, x: base_rate(x) + C_fit * np.exp(-x / L_fit),
    x1, second_leg).y[0, -1]
assert abs(restart_twin - x_end) < 1e-5
assert abs(restart_frozen - restart_twin) < 1e-5
assert restart_reset > restart_twin > restart_running
assert abs(restart_fitted - restart_twin) < scatter

# Etch-back at a fixed oxidation-time clock
t_etched = brentq(lambda t: X(t) - x_etched, 0.0, first_leg)
etch_twin = twin_leg(x_etched, second_leg)
etch_frozen = time_leg(x_etched, first_leg, second_leg)
etch_reset = time_leg(x_etched, 0.0, second_leg)
assert abs(etch_twin - X(t_etched + second_leg)) < 1e-5


def bounds(x_start, a, b):
    """Bounds on the thickness difference of legs with clocks a < b."""
    upper = (g0 * tau * (math.exp(-a / tau) - math.exp(-b / tau))
             * (1.0 - math.exp(-second_leg / tau)))
    direct = quad(lambda u: g(a + u) - g(b + u), 0.0, second_leg)[0]
    assert abs(upper - direct) < 1e-9
    kappa = 2.0 * B / (A + 2.0 * x_start) ** 2
    return math.exp(-kappa * second_leg) * upper, upper


gain_reset = restart_reset - restart_twin
loss_running = restart_twin - restart_running
loss_etch = etch_twin - etch_frozen
gain_etch_reset = etch_reset - etch_twin
bound_reset = bounds(x1, 0.0, first_leg)
bound_running = bounds(x1, first_leg, first_leg + pause)
bound_etch = bounds(x_etched, t_etched, first_leg)
bound_etch_reset = bounds(x_etched, 0.0, t_etched)
for value, limit in ((gain_reset, bound_reset), (loss_running, bound_running),
                     (loss_etch, bound_etch),
                     (gain_etch_reset, bound_etch_reset)):
    assert limit[0] < value < limit[1]

# Neglected effects, with rough inputs
temperature_C, offset_K, activation_eV = 900.0, 2.0, 2.0
T_K = temperature_C + constants.zero_Celsius
k_eV = constants.k / constants.e
factor = math.exp(activation_eV / k_eV * (1 / T_K - 1 / (T_K + offset_K)))
error_temperature = time_leg(x1, first_leg, second_leg, factor) - x_end
lag = 0.5
rate_x1 = base_rate(x1) + g(first_leg)
error_lag = lag * rate_x1
oxygen_fraction, pressure_power = 1e-3, 0.7
error_leak = pause * rate_x1 * oxygen_fraction**pressure_power
error_reading = math.sqrt(2.0) * scatter
budget = error_temperature + error_lag + error_leak + error_reading
assert min(gain_reset, loss_running, loss_etch) > budget
solubility, oxygen_in_oxide = 5e16, 2.2e22  # molecules per cm3, rough
diffusivity = B * 1e-14 / 60.0 * oxygen_in_oxide / (2.0 * solubility)
profile_ms = 1e3 * (x_end * 1e-7) ** 2 / diffusivity
assert profile_ms / 1e3 < 1e-3 * second_leg * 60.0

print(f"A = {A:.0f} nm, B = {B:.0f} nm^2/min, B/A = {B/A:.2f} nm/min")
print(f"initial oxide = {x_initial:.1f} nm")
print(f"time law: g0 = {g0:.2f} nm/min, tau = {tau:.0f} min")
print(f"run = {run_time:.0f} min, readings = {len(read_times)}, "
      f"scatter = {scatter:.1f} nm")
print(f"legs = {first_leg:.0f} and {second_leg:.0f} min, "
      f"pause = {pause:.0f} min")
print(f"thickness at 15 min = {x1:.2f} nm, at 45 min = {x_end:.2f} nm")
print(f"exact twin: largest run difference = {twin_error:.1e} nm")
print(f"twin local decay length: start = {length_start:.2f} nm, "
      f"end = {length_end:.2f} nm")
print(f"fitted thickness law: C = {C_fit:.3f} nm/min, L = {L_fit:.2f} nm")
print(f"its misfit at readings: rms = {rms_misfit:.3f} nm, max = {max_misfit:.3f} nm")
print(f"chi-square: freedom = {freedom}, 5% threshold = {threshold:.2f}, "
      f"noncentrality = {noncentrality:.2f}")
print(f"rejection probability: formula = {100*power:.1f} %, "
      f"{trials} refits = {100*reject_share:.1f} %")
print(f"wrong law fits better than true law in {100*wrong_share:.1f} % of runs")
print("after restart, final thickness:")
print(f"  exact thickness twin = {restart_twin:.2f} nm")
print(f"  fitted thickness law = {restart_fitted:.2f} nm")
print(f"  time law, clock reset = {restart_reset:.2f} nm")
print(f"  time law, oxidation-time clock = {restart_frozen:.2f} nm")
print(f"  time law, clock runs in pause = {restart_running:.2f} nm")
print(f"reset gain = {gain_reset:.2f} nm, bounds "
      f"{bound_reset[0]:.2f} to {bound_reset[1]:.2f} nm")
print(f"running-clock loss = {loss_running:.2f} nm, bounds "
      f"{bound_running[0]:.2f} to {bound_running[1]:.2f} nm")
print(f"etch-back to {x_etched:.1f} nm, reached in run at {t_etched:.2f} min")
print(f"  final: twin = {etch_twin:.2f} nm, oxidation-time clock = "
      f"{etch_frozen:.2f} nm, reset clock = {etch_reset:.2f} nm")
print(f"  oxidation-time clock loss = {loss_etch:.2f} nm, bounds "
      f"{bound_etch[0]:.2f} to {bound_etch[1]:.2f} nm")
print(f"  reset-clock gain = {gain_etch_reset:.2f} nm, bounds "
      f"{bound_etch_reset[0]:.2f} to {bound_etch_reset[1]:.2f} nm")
print(f"rough inputs: {temperature_C:.0f} C, offset {offset_K:.0f} K, "
      f"activation {activation_eV:.1f} eV, lag {lag:.1f} min")
print(f"residual oxygen fraction = {oxygen_fraction:.0e}, "
      f"pressure power = {pressure_power:.1f}")
print(f"time-law error from temperature offset = {error_temperature:.2f} nm")
print(f"growth missed in lag at restart rate = {error_lag:.2f} nm")
print(f"growth from residual oxygen in pause = {error_leak:.2f} nm")
print(f"error of difference of two readings = {error_reading:.2f} nm")
print(f"sum of these errors = {budget:.2f} nm")
print(f"O2 solubility = {solubility:.1e} cm^-3, O2 built into oxide = "
      f"{oxygen_in_oxide:.1e} cm^-3")
print(f"O2 diffusivity = {diffusivity:.1e} cm^2/s, "
      f"profile time = {profile_ms:.1f} ms")
print("ALL CHECKS PASSED")
```

Running it gives:

```
A = 150 nm, B = 45 nm^2/min, B/A = 0.30 nm/min
initial oxide = 1.5 nm
time law: g0 = 0.40 nm/min, tau = 15 min
run = 45 min, readings = 15, scatter = 0.2 nm
legs = 15 and 30 min, pause = 30 min
thickness at 15 min = 9.47 nm, at 45 min = 18.92 nm
exact twin: largest run difference = 1.9e-10 nm
twin local decay length: start = 10.41 nm, end = 3.89 nm
fitted thickness law: C = 0.587 nm/min, L = 6.46 nm
its misfit at readings: rms = 0.062 nm, max = 0.101 nm
chi-square: freedom = 13, 5% threshold = 22.36, noncentrality = 1.42
rejection probability: formula = 9.0 %, 300 refits = 8.7 %
wrong law fits better than true law in 28.0 % of runs
after restart, final thickness:
  exact thickness twin = 18.92 nm
  fitted thickness law = 19.04 nm
  time law, clock reset = 22.04 nm
  time law, oxidation-time clock = 18.92 nm
  time law, clock runs in pause = 17.36 nm
reset gain = 3.11 nm, bounds 2.98 to 3.28 nm
running-clock loss = 1.56 nm, bounds 1.50 to 1.65 nm
etch-back to 3.0 nm, reached in run at 2.26 min
  final: twin = 15.42 nm, oxidation-time clock = 13.01 nm, reset clock = 16.10 nm
  oxidation-time clock loss = 2.40 nm, bounds 2.28 to 2.55 nm
  reset-clock gain = 0.69 nm, bounds 0.65 to 0.73 nm
rough inputs: 900 C, offset 2 K, activation 2.0 eV, lag 0.5 min
residual oxygen fraction = 1e-03, pressure power = 0.7
time-law error from temperature offset = 0.31 nm
growth missed in lag at restart rate = 0.21 nm
growth from residual oxygen in pause = 0.10 nm
error of difference of two readings = 0.28 nm
sum of these errors = 0.90 nm
O2 solubility = 5.0e+16 cm^-3, O2 built into oxide = 2.2e+22 cm^-3
O2 diffusivity = 1.7e-09 cm^2/s, profile time = 2.2 ms
ALL CHECKS PASSED
```
